**Van der Pauw root of an anisotropic film**

For a uniform film without holes, with in-plane principal resistivities rho_x and rho_y and thickness t, the van der Pauw equation exp(-pi R_A/R_s) + exp(-pi R_B/R_s) = 1 has the root R_s = sqrt(rho_x rho_y)/t. R_A and R_B are the two four-contact resistances measured at the edge. The program solves the anisotropic problem by finite elements in the original coordinates and asserts that the root agrees with this formula within 0.2% on an irregular outline and 0.1% on a square. It also asserts the half-plane source solution, the agreement of the readings with those of the stretched isotropic film, and the series for a square with corner contacts. A hole or an interior contact is asserted to shift the root by more than 0.5%; the output shows 9.12 and 5.13 ohm where the formula gives 6 ohm. For the 20 nm example with 12 and 9 microohm cm, the output gives readings of 1.752 and 0.704 ohm and a sheet resistance of 5.196 ohm. The last lines size the effects of contact pads, thickness profile, liner, temperature drift, thickness error and surface scattering.

## Numerical verification

```python
"""
Result under test: for a uniform hole-free film with in-plane principal
resistivities rho_x, rho_y and thickness t, four edge contacts P, Q, R, S give
    exp(-pi R_A / R_s) + exp(-pi R_B / R_s) = 1,  R_s = sqrt(rho_x rho_y) / t.
R_A = (V_S - V_R)/I with current P -> Q;  R_B = (V_P - V_S)/I with Q -> R.
sheet_x = rho_x/t and sheet_y = rho_y/t are in ohm.  The finite-element solver
treats the anisotropic film in its original coordinates, without rescaling.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def van_der_pauw(r_a, r_b):
    """Root R_s of the van der Pauw equation."""
    upper = plain_average(r_a, r_b) * (1 + 1e-9)
    return brentq(lambda s: np.exp(-np.pi * r_a / s)
                  + np.exp(-np.pi * r_b / s) - 1, 1e-3 * upper, upper,
                  xtol=1e-14, rtol=1e-14)


def plain_average(r_a, r_b):
    """Shortcut that is right only for equal resistances."""
    return np.pi * (r_a + r_b) / (2 * np.log(2))


def square_series(sheet, k):
    """Corner contacts on a square; k = sqrt(rho across / rho along current)."""
    n = np.arange(1, 62, 2)
    return 8 * sheet / np.pi * np.sum(1 / (n * np.sinh(n * np.pi * k)))


def grid(n):
    """Parameter square [0,1]^2 cut into triangles."""
    u, v = np.meshgrid(np.linspace(0, 1, n + 1), np.linspace(0, 1, n + 1),
                       indexing="ij")
    number = np.arange((n + 1) ** 2).reshape(n + 1, n + 1)
    a, b = number[:-1, :-1].ravel(), number[1:, :-1].ravel()
    c, d = number[1:, 1:].ravel(), number[:-1, 1:].ravel()
    triangles = np.vstack([np.column_stack([a, b, c]),
                           np.column_stack([a, c, d])])
    return np.column_stack([u.ravel(), v.ravel()]), triangles


def irregular(uv):
    """Irregular outline without symmetry."""
    u, v = uv.T
    x = u + 0.15 * np.sin(np.pi * v) + 0.1 * v
    y = 0.8 * v + 0.2 * u * v + 0.12 * np.sin(2 * np.pi * u) * (1 - v)
    return np.column_stack([x, y])


def node_numbers(places, n):
    return np.array([round(u * n) * (n + 1) + round(v * n) for u, v in places])


def measure(points, triangles, contacts, sheet_x, sheet_y,
            thickness_factor=1.0, owner=None):
    """R_A and R_B from linear finite elements; owner merges metal pads."""
    if owner is None:
        owner = np.arange(len(points))
    x, y = points[triangles, 0], points[triangles, 1]
    gx = np.roll(y, -1, axis=1) - np.roll(y, -2, axis=1)
    gy = np.roll(x, -2, axis=1) - np.roll(x, -1, axis=1)
    twice_area = np.sum(x * gx, axis=1)
    assert twice_area.min() > 0
    weight = thickness_factor / (2 * twice_area)
    local = (gx[:, :, None] * gx[:, None, :] / sheet_x
             + gy[:, :, None] * gy[:, None, :] / sheet_y) * weight[:, None, None]
    nodes, index = np.unique(owner[triangles].ravel(), return_inverse=True)
    index = index.reshape(triangles.shape)
    rows, cols = np.repeat(index, 3, axis=1), np.tile(index, (1, 3))
    matrix = coo_matrix((local.ravel(), (rows.ravel(), cols.ravel())),
                        shape=(len(nodes), len(nodes))).tocsc()
    p, q, r, s = np.searchsorted(nodes, owner[contacts])
    solver = splu(matrix[:-1, :-1].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  options=dict(SymmetricMode=True))

    def potential(source, sink):
        current = np.zeros(len(nodes))
        current[source], current[sink] = 1, -1
        return np.append(solver.solve(current[:-1]), 0.0)

    first, second = potential(p, q), potential(q, r)
    return first[s] - first[r], second[p] - second[s]


# --- Point source on the edge of an anisotropic half-plane ------------------
X, Y, A, B = sp.symbols("x y a b", positive=True)
log_potential = sp.log(A * X**2 + B * Y**2)
assert sp.simplify(sp.diff(log_potential, X, 2) / A
                   + sp.diff(log_potential, Y, 2) / B) == 0

TEST_X, TEST_Y = 12.0, 3.0
TEST_MEAN = np.sqrt(TEST_X * TEST_Y)


def edge_source(x, y):
    return -TEST_MEAN / (2 * np.pi) * np.log(TEST_X * x**2 + TEST_Y * y**2)


def outward_flux(angle, step=1e-5):
    c, s = np.cos(angle), np.sin(angle)
    slope_x = (edge_source(c + step, s) - edge_source(c - step, s)) / (2 * step)
    slope_y = (edge_source(c, s + step) - edge_source(c, s - step)) / (2 * step)
    return -slope_x * c / TEST_X - slope_y * s / TEST_Y


source_flux = quad(outward_flux, 0, np.pi, epsabs=1e-8, epsrel=1e-8)[0]
assert abs(source_flux - 1) < 1e-6


def half_plane_resistance(source, sink, plus, minus):
    def volt(place):
        return edge_source(place - source, 0) - edge_source(place - sink, 0)
    return volt(plus) - volt(minus)


P0, Q0, R0, S0 = 0.0, 0.7, 1.9, 4.2
half_a = half_plane_resistance(P0, Q0, S0, R0)
half_b = half_plane_resistance(Q0, R0, P0, S0)
half_root = van_der_pauw(half_a, half_b)
assert abs(half_root / TEST_MEAN - 1) < 1e-10

# --- Irregular film, solved in its original coordinates ---------------------
EDGE = [(0.25, 0), (1, 0.25), (0.625, 1), (0, 0.5)]
irregular_results = {}
for n in (80, 160):
    uv, tri = grid(n)
    irregular_results[n] = measure(irregular(uv), tri, node_numbers(EDGE, n),
                                   TEST_X, TEST_Y)
irregular_root = {n: van_der_pauw(*v) for n, v in irregular_results.items()}
assert abs(irregular_root[160] / TEST_MEAN - 1) < 2e-3

# The stretched isotropic film on another mesh must give the same readings.
uv, tri = grid(120)
stretch = np.sqrt(np.array([TEST_X, TEST_Y]) / TEST_MEAN)
stretched = measure(irregular(uv) * stretch, tri, node_numbers(EDGE, 120),
                    TEST_MEAN, TEST_MEAN)
assert np.allclose(stretched, irregular_results[160], rtol=3e-3)

# Broken conditions: a hole, and one contact away from the edge.
uv, tri = grid(80)
centre = uv[tri].mean(axis=1)
outside = np.hypot(centre[:, 0] - 0.5, centre[:, 1] - 0.5) > 0.2
hole_root = van_der_pauw(*measure(irregular(uv), tri[outside],
                                  node_numbers(EDGE, 80), TEST_X, TEST_Y))
inner_root = van_der_pauw(*measure(
    irregular(uv), tri, node_numbers([(0.25, 0.25)] + EDGE[1:], 80),
    TEST_X, TEST_Y))
assert abs(hole_root / TEST_MEAN - 1) > 5e-3
assert abs(inner_root / TEST_MEAN - 1) > 5e-3

# --- Worked example: ruthenium-like film, rough typical values --------------
RHO_X, RHO_Y = 12.0, 9.0            # microohm cm
THICKNESS, SIDE = 20.0, 10.0        # nm, mm
TO_OHM = 1e-8 / 1e-9                # (microohm cm)/nm expressed in ohm
sheet_x, sheet_y = TO_OHM * RHO_X / THICKNESS, TO_OHM * RHO_Y / THICKNESS
sheet_mean = np.sqrt(sheet_x * sheet_y)
k_true = np.sqrt(RHO_Y / RHO_X)
series_x = square_series(sheet_mean, k_true)
series_y = square_series(sheet_mean, 1 / k_true)
CORNERS = [(0, 0), (1, 0), (1, 1), (0, 1)]
square_results = {}
for n in (80, 160):
    uv, tri = grid(n)
    square_results[n] = measure(uv, tri, node_numbers(CORNERS, n),
                                sheet_x, sheet_y)
fem_x, fem_y = square_results[160]
assert np.allclose([fem_x, fem_y], [series_x, series_y], rtol=1e-3)
fem_root = van_der_pauw(fem_x, fem_y)
assert abs(fem_root / sheet_mean - 1) < 1e-3

# Both principal values recovered from the simulated readings.
k_found = brentq(lambda k: square_series(1, k) / square_series(1, 1 / k)
                 - fem_x / fem_y, 0.3, 3)
rho_x_found = fem_root * THICKNESS / TO_OHM / k_found
rho_y_found = fem_root * THICKNESS / TO_OHM * k_found
assert np.allclose([rho_x_found, rho_y_found], [RHO_X, RHO_Y], rtol=2e-3)

# Stronger anisotropy at the same geometric mean.
table = []
for ratio in (1.0, RHO_X / RHO_Y, 4.0, 10.0):
    k = 1 / np.sqrt(ratio)
    r_x, r_y = square_series(sheet_mean, k), square_series(sheet_mean, 1 / k)
    root, average = van_der_pauw(r_x, r_y), plain_average(r_x, r_y)
    assert abs(root / sheet_mean - 1) < 1e-8
    assert average > root * (1 - 1e-9)
    table.append((ratio, r_x, r_y, root, average))

# --- Effects left out of the model ------------------------------------------


def pad_shift(leg_mm, n):
    """Relative shift of R_s from triangular metal pads on the corners."""
    uv, tri = grid(n)
    owner = np.arange(len(uv))
    contacts = node_numbers(CORNERS, n)
    for contact in contacts:
        distance = np.abs(uv - uv[contact]).sum(axis=1)
        owner[distance <= leg_mm / SIDE + 1e-9] = contact
    readings = measure(uv, tri, contacts, sheet_x, sheet_y, owner=owner)
    return van_der_pauw(*readings) / sheet_mean - 1


pad_small, pad_large = pad_shift(1.0, 160), pad_shift(2.0, 160)
pad_large_coarse = pad_shift(2.0, 80)
assert abs(pad_large) > abs(pad_small)
assert abs(pad_large_coarse - pad_large) < 0.5 * abs(pad_large)

DOME = 0.05                         # centre thicker than corners
uv, tri = grid(80)
radius2 = ((uv[tri].mean(axis=1) - 0.5) ** 2).sum(axis=1)
profile = 1 + DOME * (1 - radius2 / 0.5)
dome_root = van_der_pauw(*measure(uv, tri, node_numbers(CORNERS, 80),
                                  sheet_x, sheet_y, thickness_factor=profile))
dome_shift = dome_root * profile.mean() / sheet_mean - 1

LINER_RHO, LINER_T = 200.0, 3.0     # microohm cm, nm; rough nitride liner
liner_sheet = TO_OHM * LINER_RHO / LINER_T
with_liner = 1 / np.sqrt((1 / sheet_x + 1 / liner_sheet)
                         * (1 / sheet_y + 1 / liner_sheet))
TEMP_COEFF, DRIFT = 0.003, 1.0      # 1/K, K; rough
THICKNESS_ERROR = 0.5               # nm
FREE_PATH = 7.0                     # nm, rough
path_ratio = FREE_PATH / THICKNESS
film_conductivity = 1.5 * quad(
    lambda m: (1 - m**2) * (1 - path_ratio * m
                            * (1 - np.exp(-1 / (path_ratio * m)))),
    1e-12, 1)[0]
atomic_resistance = constants.hbar / constants.e**2

print(f"half-plane test: sheet values {TEST_X:.1f}, {TEST_Y:.1f} ohm")
print(f"half-plane source flux / injected current: {source_flux:.8f}")
print(f"half-plane R_A, R_B: {half_a:.5f}, {half_b:.5f} ohm")
print(f"half-plane root R_s: {half_root:.6f} ohm")
print(f"irregular film, same sheet values, expected R_s: {TEST_MEAN:.4f} ohm")
for n in (80, 160):
    print(f"irregular film, {n} cells per side: R_A, R_B = "
          f"{irregular_results[n][0]:.5f}, {irregular_results[n][1]:.5f} ohm;"
          f" root {irregular_root[n]:.5f} ohm")
print(f"stretched isotropic film: R_A, R_B = {stretched[0]:.5f}, "
      f"{stretched[1]:.5f} ohm")
print(f"irregular film with hole: root {hole_root:.4f} ohm")
print(f"irregular film, one interior contact: root {inner_root:.4f} ohm")
print(f"example rho_x, rho_y: {RHO_X:.1f}, {RHO_Y:.1f} microohm cm")
print(f"example thickness: {THICKNESS:.1f} nm; side: {SIDE:.1f} mm")
print(f"example rho_x/t, rho_y/t: {sheet_x:.4f}, {sheet_y:.4f} ohm")
print(f"example k = sqrt(rho_y/rho_x): {k_true:.5f}")
print(f"example series R_x, R_y: {series_x:.5f}, {series_y:.5f} ohm")
for n in (80, 160):
    print(f"example finite elements, {n} cells: R_x, R_y = "
          f"{square_results[n][0]:.5f}, {square_results[n][1]:.5f} ohm")
print(f"example ratio R_x/R_y (series): {series_x / series_y:.4f}")
print(f"example sqrt(rho_x rho_y)/t: {sheet_mean:.5f} ohm per square")
print(f"example root from finite elements: {fem_root:.5f} ohm per square")
print(f"example R_s in atomic units: {sheet_mean / atomic_resistance:.6e}")
print(f"atomic unit of resistance: {atomic_resistance:.3f} ohm")
print(f"geometric mean resistivity: {np.sqrt(RHO_X * RHO_Y):.4f} microohm cm")
print(f"arithmetic mean resistivity: {(RHO_X + RHO_Y) / 2:.4f} microohm cm")
print(f"recovered k: {k_found:.5f}")
print(f"recovered rho_x, rho_y: {rho_x_found:.4f}, {rho_y_found:.4f} "
      "microohm cm")
for ratio, r_x, r_y, root, average in table:
    print(f"rho_x/rho_y {ratio:.3f}: R_x {r_x:.5f}, R_y {r_y:.3e}, "
          f"root {root:.5f}, plain average {average:.5f} ohm")
print(f"corner pads 1 mm: R_s shift {100 * pad_small:.4f} %")
print(f"corner pads 2 mm: R_s shift {100 * pad_large:.4f} % "
      f"(coarse mesh {100 * pad_large_coarse:.4f} %)")
print(f"thickness dome {100 * DOME:.1f} %: R_s shift against mean-thickness "
      f"value {100 * dome_shift:.3f} %")
print(f"liner {LINER_T:.1f} nm, {LINER_RHO:.0f} microohm cm: sheet "
      f"{liner_sheet:.1f} ohm")
print(f"liner shunt: R_s shift {100 * (with_liner / sheet_mean - 1):.3f} %")
print(f"temperature coefficient {TEMP_COEFF:.4f} per K, drift {DRIFT:.1f} K: "
      f"R_s shift {100 * TEMP_COEFF * DRIFT:.2f} %")
print(f"thickness error {THICKNESS_ERROR:.1f} nm: resistivity error "
      f"{100 * THICKNESS_ERROR / THICKNESS:.2f} %")
print(f"free path {FREE_PATH:.1f} nm, diffuse surfaces: film resistivity above "
      f"bulk by {100 * (1 / film_conductivity - 1):.1f} %")
print("tests ok")
```

It prints:

```
half-plane test: sheet values 12.0, 3.0 ohm
half-plane source flux / injected current: 1.00000000
half-plane R_A, R_B: 0.52943, 2.70891 ohm
half-plane root R_s: 6.000000 ohm
irregular film, same sheet values, expected R_s: 6.0000 ohm
irregular film, 80 cells per side: R_A, R_B = 6.97378, 0.04951 ohm; root 5.98179 ohm
irregular film, 160 cells per side: R_A, R_B = 6.99777, 0.04938 ohm; root 5.99479 ohm
stretched isotropic film: R_A, R_B = 6.99098, 0.04942 ohm
irregular film with hole: root 9.1233 ohm
irregular film, one interior contact: root 5.1298 ohm
example rho_x, rho_y: 12.0, 9.0 microohm cm
example thickness: 20.0 nm; side: 10.0 mm
example rho_x/t, rho_y/t: 6.0000, 4.5000 ohm
example k = sqrt(rho_y/rho_x): 0.86603
example series R_x, R_y: 1.75218, 0.70407 ohm
example finite elements, 80 cells: R_x, R_y = 1.75260, 0.70432 ohm
example finite elements, 160 cells: R_x, R_y = 1.75229, 0.70413 ohm
example ratio R_x/R_y (series): 2.4887
example sqrt(rho_x rho_y)/t: 5.19615 ohm per square
example root from finite elements: 5.19653 ohm per square
example R_s in atomic units: 1.264814e-03
atomic unit of resistance: 4108.236 ohm
geometric mean resistivity: 10.3923 microohm cm
arithmetic mean resistivity: 10.5000 microohm cm
recovered k: 0.86603
recovered rho_x, rho_y: 12.0008, 9.0007 microohm cm
rho_x/rho_y 1.000: R_x 1.14646, R_y 1.146e+00, root 5.19615, plain average 5.19615 ohm
rho_x/rho_y 1.333: R_x 1.75218, R_y 7.041e-01, root 5.19615, plain average 5.56631 ohm
rho_x/rho_y 4.000: R_x 5.83112, R_y 4.942e-02, root 5.19615, plain average 13.32636 ohm
rho_x/rho_y 10.000: R_x 11.84649, R_y 1.283e-03, root 5.19615, plain average 26.84919 ohm
corner pads 1 mm: R_s shift -0.0790 %
corner pads 2 mm: R_s shift -1.3529 % (coarse mesh -1.3458 %)
thickness dome 5.0 %: R_s shift against mean-thickness value -0.806 %
liner 3.0 nm, 200 microohm cm: sheet 666.7 ohm
liner shunt: R_s shift -0.781 %
temperature coefficient 0.0030 per K, drift 1.0 K: R_s shift 0.30 %
thickness error 0.5 nm: resistivity error 2.50 %
free path 7.0 nm, diffuse surfaces: film resistivity above bulk by 14.9 %
tests ok
```
